**Pair binding in the zero-hopping Holstein-Hubbard model**

The program tests the result $\Delta=2E_p-U$, where $\Delta$ is the energy gained when two carriers share a site, $E_p=g^2\hbar\omega$ is the single-polaron binding energy and $U$ is the on-site repulsion. It diagonalizes the site Hamiltonian in a phonon number basis and asserts the site energies, the unchanged phonon ladder, the split into elastic and coupling energy, and the sign change of $\Delta$ at $U=2E_p$ for three phonon energies. A two-site model built from fermion operators shows the ground-state double occupancy switching from 1 to 0 as $U$ rises from 0.05 to 0.07 eV, across the threshold of 0.06 eV. Further assertions compare the second-order hopping sums with two-site diagonalization, the Jahn-Teller thresholds with direct minimization, and the pairing constant with numerical partition functions. For rough MnO parameters the output gives $\Delta=-4.0$ eV, so no on-site pair forms in the model. A contrast model with $U=0.7$ eV gives $\Delta=0.3$ eV, yet only about 10% of its carriers are paired at 300 K and $10^{17}$ cm$^{-3}$.

## Verification by program

```python
"""Zero-hopping Holstein-Hubbard model: two carriers on one site are bound
relative to two separate polarons exactly when U < 2 Ep.

Site Hamiltonian (n = 0, 1, 2 carriers, energies in eV):
    H_n = w b'b + g w n (b + b') + U [n = 2],    Ep = g^2 w
Binding energy: D = 2 E(1) - E(2) - E(0); the claim is D = 2 Ep - U.
w: phonon energy, g: coupling, U: on-site repulsion, t: hopping.
The reference side is diagonalization in a truncated phonon number basis.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.stats import poisson

# Rough typical inputs for holes in MnO, and a contrast model.
# t_hop is a magnitude. On the fcc lattice its sign is taken so that the free
# band starts at -4|t|, above the small polaron; for the other sign the band
# starts at -12|t|, below it, and the hopping estimates do not apply.
Ep, w = 0.5, 0.060
U_mno, U_model = 5.0, 0.7
t_hop, neighbours = 0.1, 12
lattice_nm, eps_static = 0.444, 18.0
density_cm3, field_MV_cm = 1e17, 1.0
g = np.sqrt(Ep / w)


def site_levels(n, U, w=w, Ep=Ep, charge=None, cut=220):
    """Levels and eigenvectors of one site; the mode couples to charge."""
    q = n if charge is None else charge
    m = np.arange(cut)
    diagonal = w * m + (U if n == 2 else 0.0)
    off = np.sqrt(Ep * w) * q * np.sqrt(m[1:])
    return eigh_tridiagonal(diagonal, off)


def binding(U, w=w, Ep=Ep, shift=0):
    e = [site_levels(n, U, w, Ep, n - shift)[0][0] for n in range(3)]
    return 2 * e[1] - e[2] - e[0]


# --- site energies, unchanged phonon ladder, binding criterion ---
for U in (U_mno, U_model):
    for n in range(3):
        levels = site_levels(n, U)[0][:6]
        expected = -n**2 * Ep + U * n * (n - 1) / 2 + w * np.arange(6)
        assert np.allclose(levels, expected, atol=1e-8)
for w_try in (0.03, 0.06, 0.12):
    assert binding(2 * Ep - 0.01, w_try) > 0 > binding(2 * Ep + 0.01, w_try)
for U in (U_mno, U_model):
    assert abs(binding(U) - (2 * Ep - U)) < 1e-8
    assert abs(binding(U, shift=1) - (2 * Ep - U)) < 1e-8

# --- energy balance and displacement in the ground state ---
balance = {}
for n in (1, 2):
    levels, vectors = site_levels(n, 0.0)
    c = vectors[:, 0]
    m = np.arange(len(c))
    elastic = w * np.sum(m * c**2)
    x_mean = abs(np.sqrt(2) * np.sum(np.sqrt(m[1:]) * c[1:] * c[:-1]))
    balance[n] = (elastic, levels[0] - elastic, x_mean)
    assert abs(elastic - n**2 * Ep) < 1e-8
    assert abs(balance[n][1] + 2 * n**2 * Ep) < 1e-8
    assert abs(x_mean - np.sqrt(2) * g * n) < 1e-8


# --- two sites built from fermion operators and two phonon modes ---
def phonon_matrices(cut):
    b = np.diag(np.sqrt(np.arange(1, cut)), 1)
    return b + b.T, np.diag(np.arange(cut, dtype=float))


def full_two_site(U, t, w, Ep, cut=16):
    """Ground energy and double occupancy, one up and one down carrier."""
    lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ops = []
    for k in range(4):  # order: 1 up, 1 down, 2 up, 2 down
        a = np.eye(1)
        for j in range(4):
            a = np.kron(a, sign if j < k else lower if j == k else one)
        ops.append(a)
    num = [a.T @ a for a in ops]
    up, down = np.diag(num[0] + num[2]), np.diag(num[1] + num[3])
    keep = np.where((np.abs(up - 1) < 1e-9) & (np.abs(down - 1) < 1e-9))[0]
    pick = np.ix_(keep, keep)
    hop = ops[0].T @ ops[2] + ops[1].T @ ops[3]
    double = (num[0] @ num[1] + num[2] @ num[3])[pick]
    electronic = -t * (hop + hop.T)[pick] + U * double
    X, N = phonon_matrices(cut)
    I = np.eye(cut)
    H = np.kron(electronic, np.eye(cut**2))
    H += w * np.kron(np.eye(4), np.kron(N, I) + np.kron(I, N))
    gw = np.sqrt(Ep * w)
    H += gw * np.kron((num[0] + num[1])[pick], np.kron(X, I))
    H += gw * np.kron((num[2] + num[3])[pick], np.kron(I, X))
    e, v = eigh(H, subset_by_index=[0, 0])
    psi = v[:, 0].reshape(4, -1)
    return e[0], np.sum(psi * (double @ psi))


def reduced_two_site(N_el, U, t, w=w, Ep=Ep, cut=110):
    """Same ground energy with the in-phase mode removed exactly."""
    X, N = phonon_matrices(cut)
    if N_el == 1:
        electronic = np.array([[0., -t], [-t, 0.]])
        difference = np.diag([1., -1.])
    else:  # doubly occupied left, doubly occupied right, singlet
        r = -np.sqrt(2) * t
        electronic = np.array([[U, 0., r], [0., U, r], [r, r, 0.]])
        difference = np.diag([2., -2., 0.])
    H = np.kron(electronic, np.eye(cut))
    H += w * np.kron(np.eye(len(electronic)), N)
    H += np.sqrt(Ep * w / 2) * np.kron(difference, X)
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0] - Ep * N_el**2 / 2


Ep_weak = 0.03
e_bound, d_bound = full_two_site(0.05, 0.0, w, Ep_weak)
e_apart, d_apart = full_two_site(0.07, 0.0, w, Ep_weak)
assert abs(d_bound - 1) < 1e-6 and abs(d_apart) < 1e-6
assert abs(e_bound - (0.05 - 4 * Ep_weak)) < 1e-6
assert abs(e_apart + 2 * Ep_weak) < 1e-6
e_full = full_two_site(0.05, 0.05, w, Ep_weak)[0]
assert abs(e_full - reduced_two_site(2, 0.05, 0.05, w, Ep_weak)) < 1e-6


# --- weak hopping: second-order sums against diagonalization ---
def hop_sum(offset, first):
    m = np.arange(first, 200)
    return np.sum(poisson.pmf(m, 2 * g**2) / (offset + m * w))


S1 = hop_sum(0.0, 1)
S2 = hop_sum(2 * Ep - U_model, 0)
S3_mno = hop_sum(U_mno - 2 * Ep, 0)
t_small = 0.01
e_one = reduced_two_site(1, 0.0, t_small)
shift_one = -t_small**2 * S1 - t_small * np.exp(-g**2)
assert abs((e_one + Ep) / shift_one - 1) < 0.005
for U in (0.7, 0.9):
    shift = reduced_two_site(2, U, t_small) + 4 * Ep - U
    assert abs(shift / (-2 * t_small**2 * hop_sum(2 * Ep - U, 0)) - 1) < 0.01
for U in (1.5, 2.5):
    e_two = reduced_two_site(2, U, t_small)
    predicted = -4 * t_small**2 * hop_sum(U - 2 * Ep, 0)
    assert abs((e_two + 2 * Ep) / predicted - 1) < 0.01
    assert (2 * e_one - e_two > 0) == (U < 4 * Ep)
# The classical-lattice denominators miss only the spread of the Poisson law
assert abs(S1 * 2 * Ep - 1) < 0.1
assert abs(S2 * (4 * Ep - U_model) - 1) < 0.1
assert abs(S3_mno * U_mno - 1) < 0.1
single_lowering = neighbours * t_hop**2 * S1
pair_lowering = 2 * neighbours * t_hop**2 * S2
binding_hop = binding(U_model) + pair_lowering - 2 * single_lowering
intersite_mno = t_hop**2 * (4 * S3_mno - 2 * S1)


# --- mode frequency changed by occupation: w_n^2 = w^2 (1 + eta n) ---
def threshold_with_stiffness(eta, cut=220):
    X, N = phonon_matrices(cut)
    e = []
    for n in range(3):
        H = w * N + g * w * n * X + eta * n * w * (X @ X) / 4
        e.append(eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0])
        s = 1 + eta * n
        assert abs(e[n] - (-n**2 * Ep / s + w * (np.sqrt(s) - 1) / 2)) < 1e-6
    return 2 * e[1] - e[2] - e[0]


eta = 0.1
Uc_stiff, Uc_soft = threshold_with_stiffness(eta), threshold_with_stiffness(-eta)


# --- Jahn-Teller share: two hole levels split by a two-component mode ---
def relaxed_energy(n, E_breathing, E_jt):
    def energy(q):
        a, b = np.sqrt(2 * E_breathing), np.sqrt(2 * E_jt)
        split = b * np.array([[q[1], q[2]], [q[2], -q[1]]])
        return 0.5 * np.dot(q, q) - n * a * q[0] + np.linalg.eigvalsh(split)[:n].sum()
    return minimize(energy, [0.5, 0.4, 0.3], method="BFGS").fun


jt_thresholds = {}
for share in (0.25, 0.5):
    E_jt = share * Ep
    E_br = Ep - E_jt
    value = 2 * relaxed_energy(1, E_br, E_jt) - relaxed_energy(2, E_br, E_jt)
    assert abs(value - (2 * E_br - 2 * E_jt)) < 1e-5
    jt_thresholds[share] = 2 * E_br - 2 * E_jt

# --- thermal pairing from numerical site partition functions ---
sites_cm3 = 4 / (lattice_nm * 1e-7)**3
kB = const.k / const.e
thermal = {}
for T in (300.0, 450.0):
    kT = kB * T
    Z = [np.sum(np.exp(-site_levels(n, U_model)[0] / kT)) for n in range(3)]
    K = np.exp((2 * Ep - U_model) / kT) / 4
    assert abs(Z[2] * Z[0] / (4 * Z[1]**2) / K - 1) < 1e-6

    def paired_fraction(c):
        def weights(y):
            return 2 * np.exp(y) * Z[1], np.exp(2 * y) * Z[2]

        def mismatch(y):
            w1, w2 = weights(y)
            return np.log((w1 + 2 * w2) / (Z[0] + w1 + w2)) - np.log(c)
        w1, w2 = weights(brentq(mismatch, -100, 0, xtol=1e-12))
        return 2 * w2 / (w1 + 2 * w2)

    fraction = paired_fraction(density_cm3 / sites_cm3)
    assert abs(paired_fraction(1 / K) - 0.5) < 2e-3  # dilute limit, c << 1
    thermal[T] = (kT, K, fraction, sites_cm3 / K)

# --- field, Coulomb repulsion between neighbours, displacement ---
d_nm = lattice_nm / np.sqrt(2)
field_eV_nm = field_MV_cm * 0.1
escape_nm = (2 * Ep - U_model) / field_eV_nm
steps = next(k for k in range(1, 1000)
             if binding(U_model) - field_eV_nm * k * d_nm < 0)
assert (steps - 1) * d_nm <= escape_nm < steps * d_nm
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_static * d_nm * 1e-9)
mass_O = 15.999 * const.atomic_mass
length_nm = 1e9 * const.hbar / np.sqrt(mass_O * w * const.e)
bond_nm = lattice_nm / 2
move = {n: balance[n][2] * length_nm / np.sqrt(6) for n in (1, 2)}

hartree_eV = const.physical_constants["Hartree energy in eV"][0]
print(f"Polaron binding energy Ep: {Ep:.3f} eV")
print(f"Phonon energy: {1000*w:.1f} meV")
print(f"g^2 = Ep/(phonon energy): {g**2:.3f}")
print(f"Threshold 2Ep: {2*Ep:.3f} eV = {2*Ep/hartree_eV:.5f} hartree")
print(f"MnO rough U: {U_mno:.2f} eV; contrast model U: {U_model:.2f} eV")
print(f"E(1), diagonalized: {site_levels(1, 0)[0][0]:.6f} eV")
print(f"E(2), MnO: {site_levels(2, U_mno)[0][0]:.6f} eV")
print(f"E(2), contrast: {site_levels(2, U_model)[0][0]:.6f} eV")
print(f"Binding energy, MnO: {binding(U_mno):.6f} eV")
print(f"Binding energy, contrast: {binding(U_model):.6f} eV")
print(f"Ep needed to bind at MnO U: above {U_mno/2:.2f} eV")
for n in (1, 2):
    print(f"n={n}: elastic {balance[n][0]:.4f} eV, coupling {balance[n][1]:.4f} eV")
print(f"Two-site test: Ep {Ep_weak:.3f} eV, threshold {2*Ep_weak:.3f} eV")
print(f"  double occupancy at U=0.05 eV: {d_bound:.4f}")
print(f"  double occupancy at U=0.07 eV: {abs(d_apart):.4f}")
print(f"Hopping t: {t_hop:.2f} eV, neighbours: {neighbours}")
print(f"S1: {S1:.4f} /eV, 1/(2Ep): {1/(2*Ep):.4f} /eV")
print(f"S2 contrast: {S2:.4f} /eV, 1/(4Ep-U): {1/(4*Ep-U_model):.4f} /eV")
print(f"S3 MnO: {S3_mno:.4f} /eV, 1/U: {1/U_mno:.4f} /eV")
print(f"Second-order lowering of one polaron by hopping: {single_lowering:.4f} eV")
print(f"Second-order lowering of on-site pair, contrast: {pair_lowering:.4f} eV")
print(f"Contrast binding, second-order estimate (not converged in t): {binding_hop:.4f} eV")
print(f"MnO neighbour-singlet binding, second-order estimate: {intersite_mno:.4f} eV")
print(f"Polaron hopping amplitude t exp(-g^2): {t_hop*np.exp(-g**2):.2e} eV")
print(f"Relative change of squared frequency per carrier: {eta:.2f}")
print(f"  threshold if stiffened: {Uc_stiff:.4f} eV")
print(f"  threshold if softened: {Uc_soft:.4f} eV")
for share, value in jt_thresholds.items():
    print(f"Static-lattice threshold, Jahn-Teller share {share:.2f}: {value:.4f} eV")
print(f"Lattice constant {lattice_nm:.3f} nm, site spacing {d_nm:.4f} nm")
print(f"Static permittivity: {eps_static:.1f}")
print(f"Neighbour Coulomb repulsion: {coulomb:.4f} eV")
print(f"Oscillator length for O mass: {length_nm:.5f} nm")
for n in (1, 2):
    print(f"O shift, n={n}: {move[n]:.4f} nm, {100*move[n]/bond_nm:.1f} % of bond")
print(f"Carrier density: {density_cm3:.1e} cm^-3")
print(f"Site density: {sites_cm3:.3e} cm^-3")
for T, (kT, K, fraction, half) in thermal.items():
    print(f"T={T:.0f} K: kT {kT:.5f} eV, pairing constant {K:.3e}")
    print(f"  contrast, paired carriers: {100*fraction:.3f} %")
    print(f"  contrast, half paired at: {half:.2e} cm^-3")
print(f"Field: {field_MV_cm:.1f} MV/cm, drop per site {field_eV_nm*d_nm:.4f} eV")
print(f"Separation favoured by field beyond (zero-hopping binding, no repulsion): {escape_nm:.2f} nm")
print("all tests passed")
```

It prints:

```
Polaron binding energy Ep: 0.500 eV
Phonon energy: 60.0 meV
g^2 = Ep/(phonon energy): 8.333
Threshold 2Ep: 1.000 eV = 0.03675 hartree
MnO rough U: 5.00 eV; contrast model U: 0.70 eV
E(1), diagonalized: -0.500000 eV
E(2), MnO: 3.000000 eV
E(2), contrast: -1.300000 eV
Binding energy, MnO: -4.000000 eV
Binding energy, contrast: 0.300000 eV
Ep needed to bind at MnO U: above 2.50 eV
n=1: elastic 0.5000 eV, coupling -1.0000 eV
n=2: elastic 2.0000 eV, coupling -4.0000 eV
Two-site test: Ep 0.030 eV, threshold 0.060 eV
  double occupancy at U=0.05 eV: 1.0000
  double occupancy at U=0.07 eV: 0.0000
Hopping t: 0.10 eV, neighbours: 12
S1: 1.0690 /eV, 1/(2Ep): 1.0000 /eV
S2 contrast: 0.7983 /eV, 1/(4Ep-U): 0.7692 /eV
S3 MnO: 0.2005 /eV, 1/U: 0.2000 /eV
Second-order lowering of one polaron by hopping: 0.1283 eV
Second-order lowering of on-site pair, contrast: 0.1916 eV
Contrast binding, second-order estimate (not converged in t): 0.2350 eV
MnO neighbour-singlet binding, second-order estimate: -0.0134 eV
Polaron hopping amplitude t exp(-g^2): 2.40e-05 eV
Relative change of squared frequency per carrier: 0.10
  threshold if stiffened: 0.7576 eV
  threshold if softened: 1.3890 eV
Static-lattice threshold, Jahn-Teller share 0.25: 0.5000 eV
Static-lattice threshold, Jahn-Teller share 0.50: 0.0000 eV
Lattice constant 0.444 nm, site spacing 0.3140 nm
Static permittivity: 18.0
Neighbour Coulomb repulsion: 0.2548 eV
Oscillator length for O mass: 0.00660 nm
O shift, n=1: 0.0110 nm, 5.0 % of bond
O shift, n=2: 0.0220 nm, 9.9 % of bond
Carrier density: 1.0e+17 cm^-3
Site density: 4.570e+22 cm^-3
T=300 K: kT 0.02585 eV, pairing constant 2.740e+04
  contrast, paired carriers: 9.763 %
  contrast, half paired at: 1.67e+18 cm^-3
T=450 K: kT 0.03878 eV, pairing constant 5.725e+02
  contrast, paired carriers: 0.249 %
  contrast, half paired at: 7.98e+19 cm^-3
Field: 1.0 MV/cm, drop per site 0.0314 eV
Separation favoured by field beyond (zero-hopping binding, no repulsion): 3.00 nm
all tests passed
```
